# Two-sided linear bounds on the Mayadas-Shatzkes grain-boundary resistivity: a numerical check

```python
"""
Result under test: for every a > 0 the Mayadas-Shatzkes relative resistivity
1/f(a), f(a) = 1 - 3a/2 + 3a^2 - 3a^3 ln(1 + 1/a), obeys
    1 + 4a/3 < 1/f(a) < 1 + 3a/2,
so the weak-scattering line 1 + 3a/2 is too high by less than 12.5 percent.
Symbols: a = (mfp/D) R/(1-R), mfp = bulk mean free path, D = mean distance
of boundary planes, R = fitted reflection coefficient,
u = |v_x|/v_F = direction cosine to the current, which is normal to the planes.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, dblquad

mp.mp.dps = 60


def f_closed(a):
    """Conductivity ratio, closed form; many digits because terms cancel."""
    a = mp.mpf(a)
    return 1 - 3*a/2 + 3*a**2 - 3*a**3*mp.log(1 + 1/a)


def sphere_average(function):
    """Average over the Fermi sphere with the current weight 3u^2."""
    return quad(lambda u: 3*u*u*function(u), 0, 1, epsabs=1e-12)[0]


def boltzmann_ratio(a, field_direction):
    """Solve bulk relaxation plus mirror flips u -> -u as a linear system."""
    x, w = np.polynomial.legendre.leggauss(60)
    half, w_half = (x + 1)/2, w/2
    u = np.concatenate([half, -half])
    weight = np.concatenate([w_half, w_half])
    n = len(half)
    flip = a/(2*np.abs(u))
    matrix = np.diag(1 + flip)
    for i in range(2*n):
        matrix[i, (i + n) % (2*n)] -= flip[i]
    source = u if field_direction == "normal" else np.sqrt(1 - u*u)
    g = np.linalg.solve(matrix, source)
    return np.sum(weight*source*g)/np.sum(weight*source**2)


# Closed form against quadrature and against the kinetic equation
for a in (0.1, 0.5, 1.0, 3.0, 20.0):
    exact = float(f_closed(a))
    assert abs(sphere_average(lambda u: u/(u + a)) - exact) < 1e-9
    assert abs(boltzmann_ratio(a, "normal") - exact) < 1e-9
    assert abs(boltzmann_ratio(a, "parallel") - 1) < 1e-9

# Moments that enter the two bounds
mean_u = sphere_average(lambda u: u)
mean_inverse_u = sphere_average(lambda u: 1/u)
assert abs(mean_u - 3/4) < 1e-10 and abs(mean_inverse_u - 3/2) < 1e-10

# Reflection of a delta plane as the limit of a thin rectangular barrier
# (atomic units: velocity k, strength = height times width)
for k in (0.2, 0.5, 1.0):
    for strength in (0.05, 0.4):
        width = 1e-6
        q = np.sqrt(2*strength/width - k*k)
        c, s = np.cosh(q*width), np.sinh(q*width)
        psi = c - 1j*k*s/q
        slope = 1j*k*c - q*s
        incoming = (psi + slope/(1j*k))/2
        reflected = (psi - slope/(1j*k))/2
        refl = abs(reflected/incoming)**2
        assert abs(refl/(1 - refl)/(strength/k)**2 - 1) < 1e-4

# Bounds, sharpness and monotonic overestimate over twelve decades
previous = mp.mpf(1)
for exponent in np.linspace(-6, 6, 241):
    a = mp.mpf(10)**mp.mpf(float(exponent))
    f = f_closed(a)
    assert 1 + 4*a/3 < 1/f < 1 + 3*a/2
    over = (1 + 3*a/2)*f
    assert previous < over < mp.mpf(9)/8
    assert (3*a/2)/(1/f - 1) < mp.mpf(9)/8
    assert 3/(4*a) - 3/(5*a**2) < f < 1 - 3*a/2 + 3*a**2
    previous = over
assert abs(previous - mp.mpf(9)/8) < 1e-6
# Any tighter slope must fail somewhere
assert 1/f_closed("0.001") > 1 + mp.mpf("1.49")*mp.mpf("0.001")
assert 1/f_closed(100) < 1 + mp.mpf("1.34")*100

# Worked example: rough typical values of a narrow copper line
mfp, D, R, rho_bulk = 40.0, 20.0, 0.3, 1.7
a = mfp/D*R/(1 - R)
f = float(f_closed(a))
ratio = 1/f
low, high = 1 + 4*a/3, 1 + 3*a/2
a_min, a_max = 2*(ratio - 1)/3, 3*(ratio - 1)/4
assert a_min < a < a_max


def refl_from_a(value):
    x = value*D/mfp
    return x/(1 + x)


# Neglected effect: diffuse surfaces of a film, no grain boundaries
thickness = 20.0
kappa = thickness/mfp
film = 1 - 1.5/kappa*quad(
    lambda u: (u - u**3)*(1 - np.exp(-kappa/u)), 0, 1)[0]
film_paths = dblquad(
    lambda u, z: 1.5*(1 - u*u)*(1 - np.exp(-kappa*z/u)),
    0, 1, 0, 1, epsabs=1e-8)[0]
assert abs(film - film_paths) < 1e-6

# Neglected effect: warmer operation, rho_bulk times mfp held fixed
temp_coefficient, temp_rise = 0.004, 80.0
bulk_factor = 1 + temp_coefficient*temp_rise
a_hot = a/bulk_factor
rho_hot = rho_bulk*bulk_factor/float(f_closed(a_hot))

# Neglected effect: all planes tilted, current held along the line
tilt = np.radians(30.0)
direction = np.array([np.cos(tilt), np.sin(tilt)])
ratio_tilt = direction @ np.linalg.inv(np.diag([f, 1.0])) @ direction

# Artefact of a uniform flip rate that leaves out repeated reflection between
# planes: the lower resistivity it gives is not a physical correction
s_plane = a*D/(2*mfp)
R_normal = s_plane/(1 + s_plane)
ratio_saturated = 1/sphere_average(
    lambda u: 1/(1 + a*u/(u*u + s_plane)))

# Neglected effect: phases of single reflections from planes with spread-out
# spacings; interference between successive reflections is not included
fermi_energy, spread = 7.0, 5.0
k_fermi = np.sqrt(2*const.m_e*fermi_energy*const.e)/const.hbar*1e-9
rng = np.random.default_rng(7)
positions = np.cumsum(rng.normal(D, spread, 1000))
k_values = k_fermi*rng.uniform(0.1, 1.0, 4000)
intensity = np.mean([abs(np.exp(2j*k*positions).sum())**2/1000
                     for k in k_values])
assert abs(intensity - 1) < 0.1  # about 1.6 percent sampling noise, 6 sigma
u_phase = 1/(k_fermi*spread)
current_share = u_phase**3

print("TABLE: a, 1+4a/3, 1/f, 1+3a/2, line too high by (%)")
for value in (0.01, 0.1, 0.5, 1, 2, 5, 10, 100):
    fv = float(f_closed(value))
    print(f"{value:7.2f} {1+4*value/3:9.4f} {1/fv:9.4f} "
          f"{1+1.5*value:9.4f} {100*((1+1.5*value)*fv-1):7.3f}")
print(f"mean of u = {mean_u:.4f}, mean of 1/u = {mean_inverse_u:.4f}")
print("EXAMPLE (rough copper-line values)")
print(f"mean free path = {mfp:.1f} nm")
print(f"boundary distance D = {D:.1f} nm")
print(f"fitted reflection coefficient R = {R:.2f}")
print(f"bulk resistivity = {rho_bulk:.2f} uOhm cm")
print(f"a = {a:.4f}")
print(f"conductivity ratio f = {f:.4f}")
print(f"relative resistivity 1/f = {ratio:.4f}")
print(f"lower bound = {low:.4f}, upper bound = {high:.4f}")
print(f"resistivity = {rho_bulk*ratio:.3f} uOhm cm")
print(f"resistivity at lower bound = {rho_bulk*low:.3f} uOhm cm")
print(f"resistivity at upper bound = {rho_bulk*high:.3f} uOhm cm")
print(f"line too high by {100*(high/ratio-1):.2f} % of total")
print(f"line too high by {100*((high-1)/(ratio-1)-1):.2f} % of added part")
print(f"a inferred from 1/f: between {a_min:.4f} and {a_max:.4f}")
print(f"R inferred: between {refl_from_a(a_min):.4f} "
      f"and {refl_from_a(a_max):.4f}")
print("FURTHER ESTIMATES, one at a time")
print(f"film thickness = {thickness:.1f} nm, diffuse surfaces")
print(f"surfaces alone: relative resistivity = {1/film:.4f}")
print(f"temperature rise = {temp_rise:.0f} K, "
      f"coefficient = {temp_coefficient:.3f} per K")
print(f"warm line: a = {a_hot:.4f}, resistivity = {rho_hot:.3f} uOhm cm")
print(f"planes tilted by {np.degrees(tilt):.0f} deg: "
      f"relative resistivity = {ratio_tilt:.4f}")
print(f"delta-plane reflection at normal incidence = {R_normal:.4f}")
print(f"artefact of omitting repeated reflection: relative resistivity = {ratio_saturated:.4f}")
print(f"Fermi energy = {fermi_energy:.1f} eV, k_F = {k_fermi:.2f} per nm")
print(f"spread of spacings = {spread:.1f} nm")
print(f"mean intensity per plane, random spacings = {intensity:.3f}")
print(f"single-reflection phases clearly correlated below u = {u_phase:.4f}")
print(f"share of bulk current below that u (no bound on interference of successive reflections) = {current_share:.1e}")
print("tests ok")
```

Printed output:

```
TABLE: a, 1+4a/3, 1/f, 1+3a/2, line too high by (%)
   0.01    1.0133    1.0149    1.0150   0.007
   0.10    1.1333    1.1457    1.1500   0.373
   0.50    1.6667    1.7006    1.7500   2.904
   1.00    2.3333    2.3778    2.5000   5.140
   2.00    3.6667    3.7197    4.0000   7.535
   5.00    7.6667    7.7270    8.5000  10.004
  10.00   14.3333   14.3967   16.0000  11.137
 100.00  134.3333  134.3996  151.0000  12.351
mean of u = 0.7500, mean of 1/u = 1.5000
EXAMPLE (rough copper-line values)
mean free path = 40.0 nm
boundary distance D = 20.0 nm
fitted reflection coefficient R = 0.30
bulk resistivity = 1.70 uOhm cm
a = 0.8571
conductivity ratio f = 0.4576
relative resistivity 1/f = 2.1851
lower bound = 2.1429, upper bound = 2.2857
resistivity = 3.715 uOhm cm
resistivity at lower bound = 3.643 uOhm cm
resistivity at upper bound = 3.886 uOhm cm
line too high by 4.61 % of total
line too high by 8.49 % of added part
a inferred from 1/f: between 0.7901 and 0.8888
R inferred: between 0.2832 and 0.3077
FURTHER ESTIMATES, one at a time
film thickness = 20.0 nm, diffuse surfaces
surfaces alone: relative resistivity = 1.9161
temperature rise = 80 K, coefficient = 0.004 per K
warm line: a = 0.6494, resistivity = 4.272 uOhm cm
planes tilted by 30 deg: relative resistivity = 1.8888
delta-plane reflection at normal incidence = 0.1765
artefact of omitting repeated reflection: relative resistivity = 1.8047
Fermi energy = 7.0 eV, k_F = 13.55 per nm
spread of spacings = 5.0 nm
mean intensity per plane, random spacings = 0.987
single-reflection phases clearly correlated below u = 0.0148
share of bulk current below that u (no bound on interference of successive reflections) = 3.2e-06
tests ok
```
